BOUND STATES IN THE LONG-TIME LESSER FUNCTION

1. Model and conventions

Non-interacting electrons of one spin species. ħ = 1 until section 7.
Chain sites n = …, −1, 0, 1, 2, …; nearest-neighbour hopping −J, J > 0.
Device C: the gated sites 0 and 1, with energies ε₀ and ε₁ below the band. Left lead L: n ≤ −1. Right lead R: n ≥ 2.

t < 0: equilibrium state of a one-particle Hamiltonian h₀ with unshifted leads, so ⟨c_n† c_m⟩ = f(h₀)_mn, where f(x) = 1/(exp(x/k_BT) + 1). The zero of energy is the chemical potential and the centre of the unshifted band.
t > 0: Hamiltonian h, constant in time. It contains the gate energies and shifts lead α by U_α. The switch at t = 0 is sudden.

Lesser function: G^<_mn(t,t') = i⟨c_n†(t') c_m(t)⟩. Since c(t) = exp(−iht) c(0),

  G^<(t,t') = i exp(−iht) f(h₀) exp(iht').   (1)

Bound states of h: h|b⟩ = e_b|b⟩, normalised over the whole chain, energies outside both lead bands. They can be chosen real.
Retarded device function: G^R(ω) = device block of (ω + i0 − h)⁻¹; G^A = (G^R)†.
Lead broadening: Γ_α(ω). Lesser self-energy: Σ^<(ω) = i Σ_α f(ω − U_α) Γ_α(ω).

2. Result

For device sites, t and t' → ∞ at fixed t − t':

  G^<(t,t') → ∫dω/2π exp(−iω(t−t')) G^R Σ^< G^A
       + i Σ_bb' f_bb' |b⟩⟨b'| exp(−i e_b t + i e_b' t'),   (2)

  f_bb' = ⟨b|f(h₀)|b'⟩.

The arrow means that the difference of the two sides tends to zero.

3. Derivation I: wave operators

Step 1. Split the space. Let P_b project on the bound states and P_c = 1 − P_b on the absolutely continuous rest. Insert 1 = P_b + P_c on both sides of f(h₀) in (1). Four terms arise.

Step 2. Bound–bound. Each exponential acts on an eigenvector. This gives the second line of (2) at all times.

Step 3. Mixed terms. For a site |n⟩, the vector exp(iht')P_c|n⟩ tends weakly to zero (Riemann–Lebesgue). Its overlap with the fixed vector f(h₀)|b⟩ therefore vanishes. The other mixed term vanishes likewise.

Step 4. Continuum–continuum: go to the leads. Write h = h_d + V, where h_d has device and shifted leads decoupled and V holds the two coupling bonds. V has finite rank, so by the Kato–Rosenblum theorem the wave operator

  Ω = lim exp(−ihs) exp(i h_d s) P_leads,  s → +∞,

exists and ΩΩ† = P_c. With |φ_n⟩ = Ω†|n⟩,

  ‖exp(iht)P_c|n⟩ − exp(i h_d t)|φ_n⟩‖ → 0.

The term becomes i⟨φ_m|exp(−i h_d t) f(h₀) exp(i h_d t')|φ_n⟩.

Step 5. Replace f(h₀). Let h₀d be the decoupled, unshifted Hamiltonian. h₀ − h₀d has finite rank, hence so has p(h₀) − p(h₀d) for every polynomial p. On the bounded spectrum f is a uniform limit of polynomials, so f(h₀) − f(h₀d) is compact. A compact operator maps the weakly vanishing vector exp(i h_d t')|φ_n⟩ to one whose norm vanishes. Hence f(h₀) may be replaced by f(h₀d), which on lead α equals f(h_d − U_α) and commutes with h_d.

Step 6. Use lead eigenstates |ωα⟩, normalised to δ(ω − ω'). The term is

  i Σ_α ∫dω f(ω−U_α) exp(−iω(t−t')) ⟨m|Ω|ωα⟩⟨ωα|Ω†|n⟩.

Lippmann–Schwinger: Ω|ωα⟩ = |ωα⟩ + (ω + i0 − h)⁻¹V|ωα⟩. On a device site the first part is zero, so ⟨m|Ω|ωα⟩ = [G^R V|ωα⟩]_m. With Γ_α = 2π V|ωα⟩⟨ωα|V† on the device,

  i Σ_α ∫dω/2π f(ω−U_α) exp(−iω(t−t')) G^R Γ_α G^A.

This is the first line of (2). ∎

4. Derivation II: Laplace poles, one plane wave at a time

Take h₀ to be the uniform chain. Its eigenstates are φ_k(n) = exp(ikn), −π < k < π, with ε_k = −2J cos k. Let a(k,t) be the two-component device part of exp(−iht)φ_k. Then (1) reads

  G^<_mn(t,t') = i ∫dk/2π f(ε_k) a_m(k,t) a_n(k,t')*.   (3)

Step 1. Eliminate the leads. For Im z > 0 let λ_α(z) be the root with |λ_α| < 1 of

  z − U_α = −J(λ_α + 1/λ_α).

Counting lead sites j = 1, 2, … outwards, the decoupled lead resolvent from site j to the end site is −λ_α^j/J. Summing the initial amplitudes of each lead gives

  ∫₀^∞ dt exp(izt) a(k,t) = i G(z) S(k,z),

  S₀ = 1/(1 − λ_L exp(−ik)),  S₁ = exp(ik)/(1 − λ_R exp(ik)),

  G(z)⁻¹ = [[z − ε₀ + Jλ_L, J], [J, z − ε₁ + Jλ_R]].

Step 2. No pole of G lies inside a band. If G⁻¹u = 0 there, the imaginary part of u†G⁻¹u gives Γ_L|u₀|² + Γ_R|u₁|² = 0 with at least one Γ_α > 0. One component vanishes, and the off-diagonal J makes the other vanish too.

Step 3. Bound poles. Near e_b, G(z) ≈ u_b u_bᵀ/(z − e_b), where u_b is the device part of |b⟩. The tails of |b⟩ are u_b(0)λ_L^j and u_b(1)λ_R^j, so u_b·S(k,e_b) = ⟨b|k⟩. The inverse transform gives

  B(k,t) = Σ_b u_b ⟨b|k⟩ exp(−i e_b t).

Step 4. Driven poles. Inside band α put λ_α = exp(iq), 0 < q < π. Then Γ_α = 2J sin q = dω/dq. For k > 0, S₀ has a pole at q = k, that is at ω_k = ε_k + U_L:

  S₀ ≈ i v_k/(ω − ω_k + i0),  v_k = 2J sin k.

The inverse transform gives

  D(k,t) = i v_k G^R(ω_k) (1,0)ᵀ exp(−iω_k t).

For k < 0 the pole sits in S₁ at ω_k = ε_k + U_R. Then (1,0)ᵀ becomes (0,exp(ik))ᵀ and v_k becomes 2J sin|k|. The waves that run towards the device drive it.

Step 5. The remainder r = a − B − D. For almost every k it is the Fourier integral of a bounded function with tail c/ω + O(1/ω²). Riemann–Lebesgue on a finite interval and one integration by parts in the tail give r(k,t) → 0.
The k-integral needs more: the norm ‖r‖² = ∫dk/2π |r_m|² must vanish.
– Unitarity: ‖a_m‖² = 1.
– Orthonormal bound states: ‖B_m‖² = Σ_b u_b(m)².
– With dω = v dk: ‖D_m‖² = ∫dω/2π (G^R Γ G^A)_mm, Γ = Γ_L + Γ_R.
– Normalisation of the spectral function: these last two sum to 1.
– The overlap of B and D vanishes by Riemann–Lebesgue in k.
– r is bounded in norm and vanishes pointwise, so it tends weakly to zero, and so does r exp(iω_k t). Its overlaps with B and D vanish.
Hence 1 = 1 + lim‖r‖², and ‖r‖ → 0.

Step 6. Insert B + D in (3). f is bounded, so r drops out.
– BB*: i Σ_bb' u_b u_b'ᵀ exp(−i e_b t + i e_b' t') ∫dk/2π ⟨b|k⟩f(ε_k)⟨k|b'⟩. The integral is f_bb'.
– BD* and DB*: zero by Riemann–Lebesgue in k.
– DD*: k > 0 gives i∫dω/2π f(ω−U_L) G^R Γ_L G^A exp(−iω(t−t')), and k < 0 the same with R.
This is (2). ∎

5. What each route assumes

Both: no interactions; h constant after the switch; uniform lead shifts; a spectrum of h made of bound states and an absolutely continuous part.

Route I: f continuous, hence T > 0; h₀ any Hamiltonian that differs from decoupled unshifted leads by a finite-rank term. The gate may be present or absent before the switch.

Route II: h₀ the uniform chain; det G⁻¹ ≠ 0 at the band edges. f needs to be bounded, so T = 0 is included.

6. Consequences

History. The first line of (2) contains h, T and the lead fillings. f_bb' contains h₀ as well. Two preparations with the same final h can thus leave different densities.

Gradual switch. Let the parameters change during 0 < t < t_s and let W be the evolution operator over that time. With decoupled, uniformly shifted leads the corresponding W_d commutes with f(h₀d). The Dyson integral of the finite-rank remainder makes W − W_d compact. Route I then runs with W f(h₀) W† in place of f(h₀): the first line is unchanged, f_bb' becomes ⟨b|W f(h₀) W†|b'⟩, and times in the bound phases count from t_s.

One deep site. Let site 0 alone have energy −v, v > 0, in an unshifted chain. The bound-state condition −v − 2Jλ = −J(λ + 1/λ) gives

  e_b = −√(v² + 4J²),  |⟨0|b⟩|² = v/√(v² + 4J²).

One bound state leaves a constant, history-dependent density and no oscillation.

Two bound states. The particle current from site 0 to site 1 is I = −2J Im ρ₀₁, with ρ = −iG^<(t,t). Diagonal terms f_bb are real and carry no current. For real h₀, with e₁ < e₂ and Δ = e₂ − e₁, the off-diagonal terms give

  I_osc(t) = −2J f₁₂ [u₁(0)u₂(1) − u₂(0)u₁(1)] sin(Δt).   (4)

It is undamped and averages to zero over a period 2π/Δ. The dc current comes from the first line of (2):

  I_dc = ∫dω/2π Γ_L Γ_R |G^R₀₁|² [f(ω−U_L) − f(ω−U_R)].

7. Worked case: two gated sites of a model channel

Assumed parameters: J = 0.1 eV, ε₀ = −0.45 eV, ε₁ = −0.35 eV. Conditions: T = 300 K, U_L = +0.03 eV, U_R = −0.03 eV. All numbers below belong to this model. With ħ restored, I carries J/ħ and the phase is Δt/ħ; charge currents are e times particle currents.

Levels. det G⁻¹ = 0 gives
  e₁ = −0.5309 eV,
  e₂ = −0.3249 eV.
The lower edge of the lower band is at −0.230 eV. The frequency is Δ/h = 4.98 × 10¹³ s⁻¹.

History A: uniform chain before t = 0; gate and bias switched together.
History B: gate already present in equilibrium; bias alone switched. Its f_bb' are evaluated on a chain of 100 sites.

  f₁₁:  A 0.876   B 1.00
  f₂₂:  A 0.499   B 1.00
  f₁₂:  A −0.125   B 1.41 × 10⁻⁵
  time-averaged occupation of site 0:  A 0.766   B 0.978
  amplitude e|I_osc| in ampere:  A 5.55 × 10⁻⁶   B 6.28 × 10⁻¹⁰

The dc charge current has magnitude 3.56 × 10⁻⁸ A in both histories. The oscillation in B has less than a tenth of the amplitude in A.

Direct check for A. Evolve (1) on 100 sites up to t = 2.26 × 10⁻¹³ s, where sin(Δt/ħ) = 1. In units of J/ħ the evolved current is −0.227; the sum I_dc + I_osc from the formulas is −0.227.